# Time to grow 500 nm of oxide in steam

## Question

A flat silicon surface is oxidised in steam at constant temperature and pressure. The oxide has thickness $x$ at time $t$. Oxidant molecules (water) enter the oxide from the gas, diffuse through it with diffusivity $D$, and react with silicon at the inner interface. Depth $y$ is measured from the outer surface of the oxide, so the interface is at $y=x$.

Let $C(y)$ be the number of oxidant molecules per unit volume of oxide, with $C_0$ its value at the outer surface and $C_i$ its value at the interface. In equilibrium with the gas it would be $C^*$. The gas supplies a flux $h(C^*-C_0)$, and the reaction consumes a flux $kC_i$, where $h$ and $k$ are constants with the dimension of a velocity. Each unit volume of new oxide has $N$ oxidant molecules built into it.

**(a)** Suppose that the flux $F$ is the same at every depth. Find $F$ in terms of $C^*$, $h$, $k$, $D$ and $x$.

**(b)** Show that the growth rate has the form $dx/dt=B/(A+2x)$, and identify $A$ and $B$.

**(c)** Integrate this law for an initial thickness $x_0$. For $A=0.226$ µm, $B=0.287$ µm²/h and zero offset, show that 500 nm of oxide needs about 1.26 hours. Does the rounding of the constants allow this statement?

**(d)** Find $x$ as a function of $t$ for zero offset, obtain its limits for short and long times, and evaluate the thickness after 1.26 h.

**(e)** Compare the growth rates at the start and at 500 nm. Explain why neither the initial rate, held constant, nor a pure square-root law gives the right time.

**(f)** The assumption in (a) ignores the oxidant stored in the oxide. Without a gas-film resistance, find the delay that this storage causes, to leading order in $C^*/N$. Evaluate it for a rough solubility $C^*=3\times10^{19}$ cm⁻³, an oxide density of roughly 2.2 g/cm³ and a molar mass of 60.08 g/mol.

**(g)** The constants are in the regime of steam oxidation of (111) silicon near 1000 °C. Estimate how the time for 500 nm changes, one change at a time, if the surface is (100), the furnace is 10 K too cold, the steam pressure is 10 % low, or 2 nm of oxide is present at the start. Neglect the gas-film resistance. Use these rough data: the linear rate constant $B/A$ is 1.7 times smaller on (100), with $B$ unchanged; the activation energies are 0.78 eV for $B$ and 2.05 eV for $B/A$; $C^*$ is proportional to pressure.

## Model answers

### (a) The flux

A flux that is the same at every depth requires a constant concentration gradient, because $F=-D\,dC/dy$. The concentration therefore falls linearly from $C_0$ to $C_i$, and the three processes carry equal fluxes:

$$F=h(C^*-C_0)=\frac{D(C_0-C_i)}{x}=kC_i .$$

Solve each equality for its concentration difference:

$$C^*-C_0=\frac{F}{h},\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i=\frac{F}{k}.$$

On adding the three equations, $C_0$ and $C_i$ cancel on the left:

$$C^*=F\left(\frac1h+\frac{x}{D}+\frac1k\right),\qquad F=\frac{C^*}{1/h+1/k+x/D}.$$

The three terms in the denominator act as resistances in series. Only the diffusion term grows with the oxide.

### (b) The growth law

In a time $dt$, the oxidant consumed per unit area is $F\,dt$. The new oxide has volume $dx$ per unit area and contains $N\,dx$ built-in oxidant molecules. Hence $N\,dx/dt=F$, or

$$\frac{dx}{dt}=\frac{C^*/N}{1/h+1/k+x/D}.$$

Multiply numerator and denominator by $2D$:

$$\frac{dx}{dt}=\frac{2DC^*/N}{2D(1/h+1/k)+2x}=\frac{B}{A+2x},$$

with

$$A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.$$

$A$ is a length and $B$ is a length squared per time. The diffusion resistance $x/D$ equals the sum of the other two when $x=A/2$. The ratio

$$\frac BA=\frac{C^*/N}{1/k+1/h}$$

does not contain $D$, as it must not, since it is the growth rate of a film too thin to hinder diffusion. The factor 2 in both definitions makes the coefficient of $x^2$ equal to one after integration.

### (c) The oxidation time

Separate the variables and integrate from $x_0$ at $t=0$:

$$\int_{x_0}^{x}(A+2s)\,ds=B\int_0^t dt'.$$

The left side is $Ax+x^2-Ax_0-x_0^2$, so

$$x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_0^2+Ax_0}{B}.$$

The offset $\tau$ is the time in which the same law would have grown the initial oxide. Zero offset means a bare surface at $t=0$, and then

$$t=\frac{x^2+Ax}{B}=\frac{x^2}{B}+\frac{x}{B/A}.$$

The constants are given in micrometres, so the thickness is $x=0.500$ µm. The two terms in the numerator are

$$x^2=0.2500\ \mu\mathrm{m}^2,\qquad Ax=0.226\times0.500=0.1130\ \mu\mathrm{m}^2.$$

Therefore

$$t=\frac{0.2500+0.1130}{0.287}\ \mathrm{h}=\frac{0.3630}{0.287}\ \mathrm{h}=1.265\ \mathrm{h},$$

or 75.9 min. With one more digit the quotient is 1.2648 h, which rounds to 1.26 h.

Each constant is given to three decimals and may be wrong by 0.0005 in its own unit. The time increases with $A$ and decreases with $B$. Its largest value thus belongs to $A=0.2265$ µm and $B=0.2865$ µm²/h, and its smallest to $A=0.2255$ µm and $B=0.2875$ µm²/h. These pairs give 1.268 h and 1.262 h. Every value in this range lies within 0.01 h of 1.26 h, so the statement "about 1.26 hours" is justified. The second decimal is not certain, however, because the upper part of the range rounds to 1.27 h. This range covers rounding alone, not the uncertainty of a real furnace.

### (d) Thickness as a function of time

For zero offset, $x$ satisfies the quadratic equation $x^2+Ax-Bt=0$. Its roots are

$$x=\frac{-A\pm\sqrt{A^2+4Bt}}{2}.$$

The lower sign gives a negative thickness, so the upper sign applies. Taking $A$ out of the square root gives

$$x=\frac A2\left(\sqrt{1+\frac{4Bt}{A^2}}-1\right).$$

For short times, $4Bt/A^2\ll1$, use $\sqrt{1+u}\simeq1+u/2$:

$$x\simeq\frac A2\,\frac{2Bt}{A^2}=\frac BA\,t .$$

This is linear growth, limited by the reaction and the gas film. For long times, $4Bt/A^2\gg1$, the square root is nearly $2\sqrt{Bt}/A$ and the $-1$ is small beside it:

$$x\simeq\sqrt{Bt}.$$

This is parabolic growth, limited by diffusion through the oxide.

At $t=1.26$ h the full formula gives

$$x=\frac{0.226}{2}\left(\sqrt{1+\frac{4\times0.287\times1.26}{0.226^2}}-1\right)\mu\mathrm{m}=0.4989\ \mu\mathrm{m}.$$

The result is about 1 nm below the target because 1.26 h is slightly shorter than the unrounded time.

### (e) Why a single limit is not enough

At the start, the growth rate is

$$\frac BA=\frac{0.287}{0.226}=1.270\ \mu\mathrm{m/h}.$$

At 500 nm it has fallen to

$$\frac{B}{A+2x}=\frac{0.287}{0.226+1.000}=0.234\ \mu\mathrm{m/h}.$$

The film now grows more than five times more slowly. Near the target, one extra minute in the furnace adds about 4 nm.

The two parts of the time are

$$\frac{x^2}{B}=0.871\ \mathrm{h},\qquad \frac{Ax}{B}=0.394\ \mathrm{h}.$$

If the initial rate lasted throughout, the oxide would be finished in 0.394 h, which is 69 % less than the full time. The pure square-root law gives 0.871 h, which is 31 % less. Each limit omits a resistance and therefore underestimates the time. The thickness 0.500 µm exceeds $A$ by little more than a factor of two, so neither term can be dropped.

A single rate does give the correct time if it is chosen properly. The time needed per unit thickness, $(A+2x)/B$, increases linearly with thickness, so its average over the film is its value at half the final thickness. The average growth rate is thus

$$\frac xt=\frac{B}{A+x}.$$

This rate depends on the target and cannot be carried over to another film. Doubling the thickness multiplies the time by

$$\frac{(2x)^2+2Ax}{x^2+Ax}=\frac{2(A+2x)}{A+x},$$

which tends to 2 for a thin film and to 4 for a thick one.

### (f) Oxidant stored in the oxide

As the oxide thickens, some of the oxidant that enters remains dissolved in it. The flux then decreases with depth, and the concentration obeys the time-dependent diffusion equation

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial y^2},\qquad 0<y<x(t).$$

Existing oxide keeps its distance $y$ from the outer surface, since new oxide forms at the inner interface. Without a gas-film resistance, $C(0,t)=C^*$. At the interface, the arriving oxidant both feeds the reaction and fills the new oxide to the concentration $C_i$:

$$-D\left.\frac{\partial C}{\partial y}\right|_{x}=kC_i+C_i\dot x,\qquad kC_i=N\dot x,$$

where the dot denotes a time derivative.

The concentration profile can be eliminated from most of the calculation by using the first moment

$$M(t)=\int_0^{x(t)}yC\,dy .$$

Its upper limit moves, so its derivative has a boundary term:

$$\dot M=xC_i\dot x+\int_0^x y\frac{\partial C}{\partial t}\,dy
=xC_i\dot x+D\int_0^x y\frac{\partial^2C}{\partial y^2}\,dy .$$

Integrate the last term by parts:

$$D\int_0^x y\frac{\partial^2C}{\partial y^2}\,dy
=Dx\left.\frac{\partial C}{\partial y}\right|_x-D\int_0^x\frac{\partial C}{\partial y}\,dy
=-x(kC_i+C_i\dot x)+D(C^*-C_i).$$

The terms $xC_i\dot x$ cancel in $\dot M$, which leaves

$$\dot M=D(C^*-C_i)-xkC_i .$$

Now insert $kC_i=N\dot x$ and $C_i=N\dot x/k$:

$$\dot M=DC^*-N\dot x\left(\frac Dk+x\right).$$

For a bare surface at $t=0$, both $x$ and $M$ start from zero. Integration over time gives

$$M=DC^*t-N\left(\frac{Dx}{k}+\frac{x^2}{2}\right).$$

Multiply by $2/N$ and use $A=2D/k$ and $B=2DC^*/N$:

$$x^2+Ax=Bt-\frac{2M}{N}.$$

No approximation has been made within this diffusion model. Compared with the law in (c), the time is longer by

$$\Delta t=\frac{2M}{NB}.$$

To evaluate $M$ to leading order, the linear profile of (a) is sufficient. The stored amount grows at a rate of order $C^*\dot x$, whereas the reaction consumes $N\dot x$. The bending of the profile is therefore a correction of relative order $C^*/N$, and it changes $\Delta t$ only at the next order.

Write $c=C_i/C^*$. From (a) with $1/h=0$,

$$c=\frac{1}{1+kx/D}=\frac{1}{1+2x/A}=\frac{A}{A+2x}.$$

The profile is $C=C^*[1-(1-c)y/x]$, so

$$M=C^*\left[\frac{x^2}{2}-(1-c)\frac{x^2}{3}\right]=\frac{C^*x^2}{6}(1+2c),$$

and the delay is

$$\Delta t\simeq\frac{C^*}{N}\,\frac{x^2}{B}\,\frac{1+2c}{3}.$$

Each SiO₂ unit takes up the oxygen of two water molecules. With the Avogadro constant $N_A$,

$$N=2\,\frac{2.2\ \mathrm{g/cm^3}}{60.08\ \mathrm{g/mol}}\,N_A=4.41\times10^{22}\ \mathrm{cm^{-3}},
\qquad \frac{C^*}{N}=6.8\times10^{-4}.$$

At 500 nm, $c=0.226/1.226=0.184$. Hence

$$\Delta t\simeq6.8\times10^{-4}\times0.871\ \mathrm{h}\times\frac{1+2\times0.184}{3}=2.7\times10^{-4}\ \mathrm{h}.$$

This is about one second, or 0.02 % of the oxidation time. The uniform-flux assumption is good here because the oxide holds far fewer dissolved oxidant molecules than were consumed in making it. For a film of this thickness it would fail if $C^*/N$ were not small. For a thin film, $x\ll A$, the relative delay is only about $(C^*/N)\,x/A$, so the assumption is better still.

### (g) The real furnace

The given constants describe a lightly doped (111) surface near 1000 °C in wet oxygen with a water partial pressure of about 640 Torr. With $B$ proportional to pressure, 760 Torr of water would shorten the time to about 1.07 h. The pressure change below is counted from the pressure the constants belong to, and 500 nm is a thickness in the range of field oxides, which isolate neighbouring devices. MOS transistors are usually made on (100) wafers, so the orientation matters first. In every estimate below, the target remains 500 nm and all conditions not named are held fixed.

**Surface orientation.** The linear rate constant $B/A$ falls by the factor 1.7 while $B$ is unchanged. The linear part of the time is multiplied by 1.7:

$$t_{(100)}=0.871\ \mathrm{h}+1.7\times0.394\ \mathrm{h}=1.54\ \mathrm{h}.$$

This is 22 % longer than on (111). The increase is much smaller than 70 % because the slower reaction affects only the linear part.

**Temperature.** If a rate constant varies as $\exp(-E/k_BT)$, where $k_B$ is the Boltzmann constant, cooling from $T$ to $T-\Delta T$ multiplies it by

$$f=\exp\left[-\frac{E}{k_B}\left(\frac{1}{T-\Delta T}-\frac1T\right)\right].$$

For $T=1273$ K and $\Delta T=10$ K, the factor is 0.945 for $B$ and 0.862 for $B/A$. Each part of the time is divided by its own factor:

$$t=\frac{0.871\ \mathrm{h}}{0.945}+\frac{0.394\ \mathrm{h}}{0.862}=1.38\ \mathrm{h}.$$

The increase is 9 %. The reaction has the larger activation energy, so the linear part lengthens by the larger fraction.

**Pressure.** Since $B=2DC^*/N$ and $A$ does not contain $C^*$, a pressure 10 % lower reduces $B$ to $0.9B$ and leaves $A$ unchanged. Both parts of the time are divided by 0.9:

$$t=\frac{1.265\ \mathrm{h}}{0.9}=1.41\ \mathrm{h},$$

an increase of 11 %.

**Initial oxide.** For $x_0=0.002$ µm, the offset is

$$\tau=\frac{0.002^2+0.226\times0.002}{0.287}\ \mathrm{h}=0.0016\ \mathrm{h}.$$

The remaining time is 1.263 h, or 0.13 % less than for a bare surface. Setting the offset to zero is harmless for this thick film. For a target of only a few nanometres, the initial oxide would be a large part of the film and could not be ignored.

Of the effects sized here, the wrong orientation moves the result most, followed by the assumed errors in pressure and temperature. The figure of 1.26 h is therefore accurate arithmetic for the stated constants, but it is a furnace time only for a surface, doping, temperature and water pressure to which those constants apply, and only for flat growth away from mask edges.
